# Why unequal ferromagnetic electrodes permit a linear field-like tunneling torque

**Question.** A bias across a magnetic tunnel junction exerts two torques on the free electrode. One lies in the plane of the two magnetizations. The other, the field-like torque, is perpendicular to that plane and acts like a magnetic field along the other electrode's magnetization. Why may the field-like torque contain a term linear in bias when the electrodes differ, and does such a term appear if only one exchange splitting is changed?

**Answer.**

## The mechanism: a symmetry that equal electrodes impose

Let \(\mathbf s_L\) and \(\mathbf s_R\) be the directions of majority spin in the left and right electrodes, with

\[
\mathbf s_R=\hat z,\qquad \mathbf s_L=(\sin\theta,0,\cos\theta),\qquad \mathbf s_R\times\mathbf s_L=\hat y\sin\theta ,\qquad 0<\theta<\pi .
\]

The exchange splittings are \(\Delta_L,\Delta_R\); the electrodes are otherwise identical. The bias energy is \(u=eV=\mu_L-\mu_R\), so that positive \(V\) drives electrons from left to right. The barrier is nonmagnetic and mirror-symmetric, the bias drops symmetrically across it, and there is no spin-orbit coupling or inelastic scattering. Spin is then conserved in the barrier, and in the steady state the same spin current crosses every plane of it. Both electrodes are half-infinite, and I assume that the right one is thick enough to absorb, at whatever depth, all the transverse spin entering it. The field-like torque \(\tau\) on that electrode is then the flow \(Q_y\) of \(y\) spin from left to right.

Write \(Q_y[\Delta_L\mathbf s_L\,|\,\Delta_R\mathbf s_R;V]\) for this flow and apply two operations.

1. Reflect space through the middle of the barrier, leaving spins alone. The electrodes change places, the bias changes sign, and a flow to the right becomes a flow to the left:
\[
Q_y[\Delta_L\mathbf s_L|\Delta_R\mathbf s_R;V]=-Q_y[\Delta_R\mathbf s_R|\Delta_L\mathbf s_L;-V].
\]

2. Rotate all spins by \(\pi\) about the bisector of \(\mathbf s_L\) and \(\mathbf s_R\). This exchanges the two directions and reverses \(\hat y\):
\[
Q_y[\Delta_R\mathbf s_R|\Delta_L\mathbf s_L;-V]=-Q_y[\Delta_R\mathbf s_L|\Delta_L\mathbf s_R;-V].
\]

The two minus signs cancel:

\[
\boxed{\;\tau(\Delta_L,\Delta_R,V)=\tau(\Delta_R,\Delta_L,-V)\;}
\]

For \(\Delta_L=\Delta_R\) this says \(\tau(V)=\tau(-V)\), so no linear term can exist, however transparent the barrier. For unequal splittings it relates two different junctions and no longer constrains a single one. The linear term is permitted, though its size still has to be calculated. An asymmetric barrier or voltage drop breaks the first operation and permits the term even between equal electrodes.

The in-plane torque behaves differently. Reflection reverses the flow of spin along the bisector, but the rotation leaves that component unchanged. For equal electrodes this component is therefore odd in \(V\). Part of it is perpendicular to \(\mathbf s_R\), so a linear in-plane torque is allowed from the start. The other in-plane component of the flow, perpendicular to the bisector, is reversed by both operations and is even in \(V\), so the in-plane torque on one electrode need not be purely odd.

## The model and its spin current

Take a simple-cubic lattice with hopping \(-t\). The electrode on-site energy is \(\varepsilon_0-\tfrac12\Delta_a\,\boldsymbol\sigma\cdot\mathbf s_a\), where \(a=L,R\), and there are \(N\) barrier layers. The electrode bands shift by \(\pm u/2\), and barrier layer \(j\) shifts by \(u[\tfrac12-j/(N+1)]\).

In-plane momentum is conserved and contributes the same energy \(w\) in every layer. Each momentum thus gives one and the same chain, at chain energy \(\varepsilon=E-w\). If \(D(w)\) is the in-plane density of states per surface cell and \(f\) the Fermi function, the momentum sum replaces the occupation of electrode \(a\) by

\[
F_a=F(\mu_a-\varepsilon),\qquad F(x)=\int dw\,D(w)\,f(w-x),\qquad \mu_{L,R}=\pm u/2 .
\]

For the spin current, let \(\mathbf S=\tfrac{\hbar}{2}\sum_{i>j}c_i^\dagger\boldsymbol\sigma c_i\) be the electron spin to the right of bond \((j,j+1)\). The bond Hamiltonian is \(-t(c_{j+1}^\dagger c_j+c_j^\dagger c_{j+1})\), and

\[
[c_{j+1}^\dagger c_j,\mathbf S]=-\tfrac{\hbar}{2}c_{j+1}^\dagger\boldsymbol\sigma c_j,\qquad
[c_j^\dagger c_{j+1},\mathbf S]=\tfrac{\hbar}{2}c_j^\dagger\boldsymbol\sigma c_{j+1}.
\]

Inserting these in \((i/\hbar)[H,\mathbf S]\) gives the flow through the bond:

\[
\mathbf Q=-\tfrac{it}{2}\langle c_j^\dagger\boldsymbol\sigma c_{j+1}-c_{j+1}^\dagger\boldsymbol\sigma c_j\rangle
=t\,\mathrm{Im}\,\mathrm{Tr}[\boldsymbol\sigma\rho_{j+1,j}],
\]

because the second term is the complex conjugate of the first. Here \(\rho_{j+1,j}\) is the density matrix between the two sites. The result is an energy per surface cell, which is also a torque per surface cell.

At \(V=0\) the torque has a thermodynamic meaning. The grand potential \(\Omega\) depends on \(\theta=\varphi_L-\varphi_R\), where \(\varphi_a\) is the angle of \(\mathbf s_a\) about \(\hat y\). The torque on the right electrode is \(-\partial\Omega/\partial\varphi_R=+d\Omega/d\theta\), the interlayer exchange torque. Negative \(\tau\) favours antiparallel alignment.

## Reducing the barrier to one coupling

Let \(b=(\varepsilon-H_B)^{-1}\) be the Green function of the isolated barrier. It is real and spin-independent, since the occupied energies lie below the barrier levels. With \(\psi_0\) and \(\psi_{N+1}\) the amplitudes on the electrode end sites, the barrier equations give

\[
\psi_1=-t(b_{11}\psi_0+b_{1N}\psi_{N+1}),\qquad
\psi_N=-t(b_{N1}\psi_0+b_{NN}\psi_{N+1}).
\]

The term \(-t\psi_1\) in the equation for site 0 becomes \(t^2b_{11}\psi_0+\lambda\psi_{N+1}\), with \(\lambda=t^2b_{1N}\). The barrier thus shifts each end site and couples the two ends by \(\lambda\). Reflection turns \(b_{1N}(u)\) into \(b_{N1}(-u)=b_{1N}(-u)\), so \(\lambda\) is even in \(u\).

An isolated electrode has an end-site Green function \(g_\sigma\). Removing its end site leaves the same half-infinite chain, so \(g_\sigma=1/(x_\sigma-t^2g_\sigma)\), where \(x_\sigma\) is the energy measured from the on-site level of spin \(\sigma\). The retarded root has \(\mathrm{Im}\,g_\sigma\le0\). Including the barrier's shift on the left,

\[
d_\sigma=\frac{1}{g_\sigma^{-1}-t^2b_{11}},\qquad
a=\tfrac12(d_\uparrow-d_\downarrow),
\]

with \(\uparrow\) for majority spin. On the right \(b_{NN}\) replaces \(b_{11}\). As a spin matrix, \(d_a=\bar d_a+a_a\,\boldsymbol\sigma\cdot\mathbf s_a\), where \(\bar d_a\) is the spin average. The complex number \(a\) measures how differently the surface responds to the two spins.

Now take the flow through the last bond, \(t\,\mathrm{Im}[\psi_N^\dagger\sigma_y\psi_{N+1}]\), and substitute \(-t\psi_N=\lambda\psi_0+t^2b_{NN}\psi_{N+1}\). The \(b_{NN}\) term is the imaginary part of a real number and vanishes, leaving

\[
Q_y=-\lambda\,\mathrm{Im}[\psi_0^\dagger\sigma_y\psi_{N+1}]
\]

for each state, to be summed over occupied states.

To lowest order in \(\lambda\), a state fed from the left has \(\psi_{N+1}=\lambda d_R\psi_0\), and one fed from the right has \(\psi_0=\lambda d_L\psi_{N+1}\). At each energy the sum of \(\psi\psi^\dagger\) over the feeding electrode's states is \(A_a/2\pi\), with

\[
A_a=i(d_a-d_a^\dagger)=-2\,\mathrm{Im}\,\bar d_a-2\,\mathrm{Im}\,a_a\;\boldsymbol\sigma\cdot\mathbf s_a .
\]

Therefore

\[
Q_y=-\int\frac{d\varepsilon}{2\pi}\,\lambda^2\,\mathrm{Im}\,\mathrm{Tr}\big[\sigma_y(d_RA_LF_L+A_Rd_L^\dagger F_R)\big].
\]

The product of the two spin parts alone contributes, because \(\mathbf s_L\) and \(\mathbf s_R\) have no \(y\) component:

\[
\mathrm{Tr}[\sigma_y(\boldsymbol\sigma\cdot\mathbf s_R)(\boldsymbol\sigma\cdot\mathbf s_L)]=2i(\mathbf s_R\times\mathbf s_L)_y=2i\sin\theta .
\]

The first trace is \(-4i\sin\theta\,a_R\,\mathrm{Im}\,a_L\), with imaginary part \(-4\sin\theta\,\mathrm{Re}\,a_R\,\mathrm{Im}\,a_L\). The second is \(-4i\sin\theta\,a_L^*\,\mathrm{Im}\,a_R\), with imaginary part \(-4\sin\theta\,\mathrm{Re}\,a_L\,\mathrm{Im}\,a_R\). Hence

\[
\tau=\frac{2\sin\theta}{\pi}\int d\varepsilon\,\lambda^2\big[F_L\,\mathrm{Im}\,a_L\,\mathrm{Re}\,a_R+F_R\,\mathrm{Re}\,a_L\,\mathrm{Im}\,a_R\big].
\]

The feeding electrode enters through the imaginary part, its spin-polarized spectrum, and the receiving electrode through the real part, its reactive response. This product turns the transmitted spin out of the magnetization plane.

## The linear coefficient

Let \(a(\varepsilon,u;\Delta)\) denote the left amplitude. By reflection,

\[
a_L=a(\varepsilon,u;\Delta_L),\qquad a_R=a(\varepsilon,-u;\Delta_R).
\]

Let \(a_a'\) be \(\partial a(\varepsilon,u;\Delta_a)/\partial u\) at \(u=0\). Three things could depend on \(u\) to first order. The coupling \(\lambda^2\) does not, being even. The occupations change by \(dF_L/du=F'/2\) and \(dF_R/du=-F'/2\), and contribute

\[
c_{\rm occ}=\frac{\sin\theta}{\pi}\int d\varepsilon\,\lambda^2F'\,(\mathrm{Im}\,a_L\mathrm{Re}\,a_R-\mathrm{Re}\,a_L\mathrm{Im}\,a_R)
=\frac{\sin\theta}{\pi}\int d\varepsilon\,\lambda^2F'\,\mathrm{Im}(a_La_R^*).
\]

The amplitudes change because bands and barrier shift. At equal occupations the bracket in \(\tau\) is \(F\,\mathrm{Im}(a_La_R)\), whose derivative gives

\[
c_{\rm shift}=\frac{2\sin\theta}{\pi}\int d\varepsilon\,\lambda^2F\,\mathrm{Im}(a_L'a_R-a_La_R').
\]

Thus \(\tau=\tau_0+(c_{\rm occ}+c_{\rm shift})u+O(u^2)\). Both integrands change sign when the electrodes are exchanged, and both vanish when they are equal. The division into two parts refers to energies measured from the barrier midpoint; another reference would redistribute them without changing their sum.

With \(a_a=|a_a|e^{i\phi_a}\), the occupation integrand contains \(|a_L||a_R|\sin(\phi_L-\phi_R)\). Bias adds electrons fed from the left and removes electrons fed from the right. Between equal electrodes these two changes cancel in the field-like torque; a phase difference spoils the cancellation.

Two consequences follow.

- If \(a(\varepsilon,u;\Delta_R)\) were a fixed real multiple of \(a(\varepsilon,u;\Delta_L)\) at all \(\varepsilon\) and \(u\), both integrands would vanish. Magnitudes that differ only by a constant factor are therefore insufficient at this order. A real factor that varies with energy but not with bias also makes both terms vanish. If the factor depends on \(u\) at fixed energy, the occupation term still vanishes, but a shift term can remain.
- If \(\Delta_R=0\), then \(a_R=0\) and the slope is zero. As a function of \(\Delta_R\), it vanishes both at zero splitting and at \(\Delta_R=\Delta_L\), so between them it cannot be monotonic unless it vanishes throughout.

## Changing one splitting

Take \(t=1.0\) eV, \(\varepsilon_0=4.5\) eV, a layer spacing of 0.28 nm, four barrier layers with on-site energy 7.0 eV, 300 K and \(\theta=90^\circ\). The three-dimensional barrier band begins at \(7.0-6t=1.0\) eV above the Fermi level. The left splitting stays at 2.0 eV. The right one is 2.0 eV in the first junction and 1.0 eV in the second, with its band centre and everything else fixed. The torques below come from the full spin current, without the expansion in \(\lambda\).

| Bias (V) | \(\tau\), equal (nJ/m²) | \(\tau\), unequal (nJ/m²) |
|---:|---:|---:|
| −0.2 | −1069.1 | −425.9 |
| 0 | −948.7 | −452.8 |
| +0.2 | −1069.1 | −565.5 |

For equal electrodes the two signs of bias give the same torque. For unequal ones the odd part at 0.2 V is

\[
\tfrac12[-565.5-(-425.9)]=-69.8\ \mathrm{nJ/m^2},
\]

while the even change from zero bias is \(-43.0\) nJ/m². Changing one splitting has produced an odd term larger than the even one at this bias.

The slope at zero bias is \(-373\) nJ/m² per volt. The formula gives

\[
c_{\rm occ}+c_{\rm shift}=-381.85+8.58=-373.27\ \mathrm{nJ/m^2\,V^{-1}},
\]

against \(-373.1\) from the full calculation. In this junction, with this energy reference, the change of occupations dominates, and the shifts offset about 2% of it. Linear extrapolation to 0.2 V gives \(-74.6\) nJ/m², about 7% larger in magnitude than the actual odd part, so higher odd powers already matter slightly.

Three comparisons test the reasoning. At 0.3 V the torque is \(-645.0\) nJ/m²; exchanging the splittings and reversing the bias gives the same value. The lowest-order formula gives \(-645.1\) nJ/m² there. At zero bias, differentiating the free energy of a long closed chain gives \(-452.6\) nJ/m², against \(-452.8\) from the spin current.

The phases can be seen at the Fermi level for normal incidence, \(\varepsilon=4t\). The left amplitude is 0.598 eV⁻¹ at 21.1°, the right one 0.277 eV⁻¹ at 28.1°. Since \(\sin(21.1^\circ-28.1^\circ)<0\), this channel contributes negatively to the slope, in agreement with the total. It does not represent the whole sum, however: both phases are positive and their sum is below 180°, so \(\mathrm{Im}(a_La_R)>0\) here, yet the equilibrium torque is negative. Lower chain energies, which belong to oblique incidence at the Fermi level and to deeper states, must outweigh it.

Varying the right splitting alone gives:

| \(\Delta_R\) (eV) | Slope (nJ/m² per V) |
|---:|---:|
| 1.0 | −373 |
| 1.5 | −352 |
| 1.9 | −108 |
| 2.1 | +122 |
| 2.5 | +622 |

The sign reverses across equality. A mismatch of only 0.1 eV produces a slope of more than 100 nJ/m² per volt, while between 1.5 and 1.0 eV the slope passes through a shallow extremum, about \(-392\) near 1.2 eV, and then shrinks towards its required zero at \(\Delta_R=0\) (it is \(-223\) at 0.5 eV). The in-plane torque has a slope of 196 nJ/m² per volt for equal electrodes and 712 for the unequal pair: it needs no asymmetry to be linear.

## Size in a device, and what can imitate the effect

For the half-infinite electrode, the negative slope means that positive bias strengthens the tendency towards antiparallel alignment. The calculated torque cannot simply be carried over to a thin free layer. At the Fermi level and normal incidence, the majority and minority wave numbers in the right electrode are \(\pi/2\) and \(\pi/3\) per layer. Transverse spin therefore turns once in

\[
\frac{2\pi}{\pi/2-\pi/3}=12\ \text{layers},
\]

or 3.4 nm. At normal incidence it crosses a typical free layer of 1.5 nm in slightly less than half a turn, and much of it can leave through the far side. The torque on such a layer depends on its thickness and on the metal behind it, and can differ from the values above both in size and in the sign of its slope. The equivalent fields in the numerical output assume complete absorption, so they are not estimates for a layer this thin.

The barrier thickness, about 1 nm, is that of a typical CoFeB/MgO junction, but the electrodes are not a model of CoFeB. With equal electrodes the model's resistance-area product is 36 Ω µm² parallel and 48 Ω µm² antiparallel. That is a plausible order for such junctions, but the ratio \((48.1-35.9)/35.9=34\%\) is well below the 100% or more reached by good MgO devices. The one-band model lacks the orbital symmetry filtering responsible for those large ratios, and also omits d bands, magnons and disorder; their effect on the slope is not estimated here. The model's parallel-state current is only about 4% spin-polarized and is minority-dominated at normal incidence near the Fermi level, whereas CoFeB/MgO carries a strongly majority-polarized current, so neither the size nor the sign of the slope found here should be carried over to such devices. Halving one splitting is a large change chosen for demonstration. Real electrodes also adjust their band positions to remain neutral: moving the right band centre by \(-0.18\) eV to restore its electron count changes the slope from \(-373\) to \(-549\) nJ/m² per volt. Cooling to 77 K leaves it at \(-373\). At 0.4 V the mean barrier field is 2.9 MV/cm, below the rough 10 MV/cm at which thin MgO breaks down.

A linear term in a measurement does not by itself prove that the splittings differ. With equal electrodes, a built-in barrier tilt of 0.1 eV over the 1.4 nm drop length (0.06 eV between the first and last barrier layers, higher on the left) gives a slope of \(-32\) nJ/m² per volt. Unequal screening that moves the whole barrier by 5% of the bias gives \(+106\), more than a quarter of the demonstrated effect in magnitude. Reversing the tilt or the shift reverses the sign of its slope, so either can add to the effect of unequal splittings or oppose it. Different band centres also permit a linear term at equal splittings: a mismatch of only 0.05 eV gives a slope of about 200 nJ/m² per volt in magnitude. A thin free layer facing a thick reference electrode also breaks the mirror symmetry, and so permits a linear term even when the splittings are equal. In this model, with both splittings 2.0 eV and a nonmagnetic metal behind the layer aligned with its majority band, the slope runs from about \(+1400\) nJ/m² per volt for three layers to about \(-1100\) for eight, larger than the effect demonstrated above. Attributing the term to the exchange splittings therefore requires, at the least, independent knowledge of the barrier's symmetry, of the band positions in both electrodes and of the layer structure on both sides. The numerical output below lists the remaining bias points.

## Calculated quantities

```
hopping 1.0 eV; layer spacing 0.28 nm
electrode band centre 4.5 eV; barrier site 7.0 eV
barrier height above Fermi level 1.0 eV
barrier layers 4; voltage-drop length 1.40 nm
band-edge effective mass 0.486 electron masses
temperature 300 K, kT = 25.85 meV; angle 90 deg
left splitting 2.0 eV; changed right one 1.0 eV
RA, equal electrodes, parallel: 35.93 ohm um2
RA, equal electrodes, antiparallel: 48.14 ohm um2
field-like torque in nJ/m2: bias (V), equal, unequal
  -0.4   -1371.417    -514.381
  -0.2   -1069.064    -425.905
  -0.1    -980.669    -426.790
  +0.0    -948.738    -452.767
  +0.1    -980.669    -500.221
  +0.2   -1069.064    -565.537
  +0.4   -1371.417    -734.708
equal at 0.2 V: odd part 0.0000, even change -120.3258 nJ/m2
unequal at 0.2 V: odd part -69.8159, even change -42.9540 nJ/m2
equilibrium torque, spin current: -452.767 nJ/m2
equilibrium torque, free energy: -452.580 nJ/m2
torque at 0.3 V, full: -645.003 nJ/m2
torque at 0.3 V, electrodes swapped, -0.3 V: -645.003 nJ/m2
torque at 0.3 V, weak-tunnelling formula: -645.109 nJ/m2
linear slope, equal: 2.4e-10 nJ/m2/V (magnitude)
linear slope, unequal, full: -373.141 nJ/m2/V
  occupation part -381.849 nJ/m2/V
  band and barrier shift part 8.581 nJ/m2/V
  sum of parts -373.269 nJ/m2/V
left amplitude, Fermi level, normal incidence: 0.598 1/eV, phase 21.08 deg
right amplitude, Fermi level, normal incidence: 0.277 1/eV, phase 28.13 deg
right splitting (eV), linear slope (nJ/m2/V)
  1.0    -373.141
  1.5    -352.294
  1.9    -108.239
  2.1     122.333
  2.5     621.895
in-plane slope, equal: 196.264 nJ/m2/V
in-plane slope, unequal: 712.406 nJ/m2/V
free layer: 1.5 nm, 1.0 MA/m
equivalent field slope -0.2488 mT/V
equivalent equilibrium field -0.3018 mT
neglected effects, linear slope in nJ/m2/V:
  equal electrodes, built-in tilt 0.1 eV: -31.792
  equal, barrier shifted by 5% of bias: 105.532
  unequal, right centre moved -0.183 eV to keep electron count: -549.102
  unequal, at 77 K: -372.677
barrier field at 0.4 V: 2.86 MV/cm
```
